Equilibrium concentration of independent point defects from free-energy minimisation

**1. The decision in front of the exponential**

A calculation of a silicon vacancy yields a formation energy, but a recombination model needs a number of traps per cubic centimetre. If the vacancies are in thermal equilibrium, one can be obtained from the other, but we must decide which entropies belong in the formation free energy and which states are counted separately. Counting three equivalent distortions twice changes the predicted density by a factor of three. Leaving them out changes it by the same factor in the other direction.

For independent, dilute defects, the result is

c = N_s g exp(−g_f/kT).

Here c is the concentration, N_s the number of available sites per volume, g the internal degeneracy, g_f the formation free energy of one defect, k the Boltzmann constant and T the temperature. The derivation fixes the meaning of each factor.

**2. What is held fixed, and what g_f contains**

Consider a crystal at fixed temperature and pressure, with N equivalent sites for one kind of defect. Let n sites be defective. At most one defect occupies a site, and the energy of a defect does not depend on where the others are. Defects can form and disappear, so n adjusts to minimise the Gibbs free energy G. At fixed volume the same argument uses the Helmholtz free energy.

The formation free energy g_f is the change in free energy when one defect is made at a specified site and in a specified internal state. It includes relaxation of the surrounding atoms and the change in vibrational free energy. It also includes the free energy of atoms exchanged with a reservoir. For a vacancy in an elemental crystal, the removed atom goes to the bulk crystal, for instance by attachment at a surface step.

Two entropies are excluded from g_f: that of choosing which sites are defective, and that of choosing among the g equivalent internal states. The latter may differ in orientation or spin. If k ln g has already been included in the formation entropy, the separate factor g must be set to one.

A normal site may itself be degenerate. With g_d states for a defect and g_h for a host site, the internal states contribute

g_d^n g_h^(N−n) = g_h^N (g_d/g_h)^n.

The first factor on the right does not depend on n. The quantity that matters is therefore g = g_d/g_h. For a non-degenerate host, g is the defect degeneracy. For a vacancy whose atom joins the bulk, that atom keeps its g_h states, so the reservoir part of g_f contains −kT ln g_h, which cancels the factor 1/g_h. If that term is left out of g_f, use g = g_d.

**3. Counting the states**

There are N!/[n!(N−n)!] ways to choose the defective sites. Each of the n defects then has g independent choices of internal state, so the number of microstates is

W(n) = g^n N!/[n!(N−n)!].

The configurational entropy is k ln W. Measured from the defect-free crystal, the free energy is

G(n) − G(0) = n g_f − kT ln W(n).

The first term is the cost of making the defects when g_f is positive. The second enters with a minus sign because entropy lowers the Gibbs energy.

For large n and N−n, Stirling's formula gives ln M! ≈ M ln M − M. The linear terms cancel, since −N + n + (N−n) = 0. What remains is

ln W ≈ n ln g + N ln N − n ln n − (N−n) ln(N−n).

**4. Finding the minimum**

Differentiate at fixed N, T and pressure. The derivative of −n ln n is −ln n − 1. The derivative of −(N−n) ln(N−n) is +ln(N−n) + 1, because the derivative of N−n is −1. The two constants cancel:

d ln W/dn = ln g + ln[(N−n)/n].

Therefore

dG/dn = g_f − kT ln g − kT ln[(N−n)/n].

At the minimum this derivative is zero:

ln[(N−n)/n] = g_f/kT − ln g.

Changing the sign of both sides and exponentiating gives

n/(N−n) = g exp(−g_f/kT).

Define y = g exp(−g_f/kT). Then n = y(N−n), so n(1+y) = Ny and

n = Ny/(1+y).

To establish that this is a minimum, differentiate once more:

d²G/dn² = kT[1/n + 1/(N−n)] > 0.

The free energy curves upwards throughout 0 < n < N, so the stationary point is the only minimum in this continuous description. Near n = 0 the slope tends to minus infinity: in a sufficiently large crystal, the first few defects gain more from the choice of sites than they cost, however large the finite g_f. In a finite sample W(1) = gN, so the first defect changes G by −kT ln(Ny) and lowers it only if Ny is greater than one. If Ny is much less than one, the sample usually contains no defect, and Ny is the average over many samples or over a long time.

The depth of the minimum follows from the same equations. The definition of y gives

n g_f/kT − n ln g = −n ln y.

The free energy in units of kT is then

[G(n)−G(0)]/kT = −n ln y − N ln N + n ln n + (N−n) ln(N−n).

At equilibrium ln n = ln y + ln(N−n). Substitution cancels the two terms in ln y and leaves N ln[(N−n)/N]. Since N−n = N/(1+y),

G_min − G(0) = −NkT ln(1+y).

For small y this is approximately −nkT. The entropy gain pays the whole formation cost and leaves a net lowering of about kT per defect.

**5. The dilute limit and its error**

When y is much smaller than one, 1+y ≈ 1 and n ≈ Ny. Dividing by the crystal volume V and setting N_s = N/V gives

c = N_s g exp(−g_f/kT).

The error of this approximation, relative to the fixed-site result, is

Ny/[Ny/(1+y)] − 1 = y.

Thus y is both the dilute estimate of the defective fraction and the relative error made by neglecting site exhaustion. The condition is on y, including g, and not on the exponential alone.

A direct minimisation with factorials, without Stirling's formula, shows the effect. For N = 200000 and y = 0.02, the minimum lies at n = 3921, while the dilute formula gives 4000. For y = 0.50, n = 66666 and n = 66667 share the minimum, while the dilute formula gives 100000: the dilute estimate is then 50 percent too high. In the first case the depth is 1.009 kT per defect, close to the dilute value of one.

**6. A second route: one site at a time**

Independence also allows the average to be found without a large-N approximation. A normal site has statistical weight 1. A defective site has g states, each of weight exp(−g_f/kT), and hence total weight y. The probability that a site is defective is

p = y/(1+y).

The mean number is Np, in agreement with the minimum found above. This result for the mean holds even for a small lattice.

Take eight sites, g = 3 and g_f/kT = 3. Then y = 3 exp(−3) = 0.14936. Enumerating all 65536 states gives a mean of 1.040 defects. The dilute estimate is 8 × 0.14936 = 1.195, which is 14.9 percent above that mean, as the error formula requires.

The single-site argument also shows what to do if the internal states are not quite degenerate. If state i lies ε_i above the state used to define g_f, replace g by

z = Σ_i exp(−ε_i/kT).

When all the splittings are much smaller than kT, each term is close to one and z returns to g. When some splittings are comparable with kT, z depends on temperature and a constant degeneracy is no longer adequate. If g_f is defined for the lowest state, states lying many kT above it contribute almost nothing to z.

**7. Vacancies when the number of atoms is fixed**

In section 2 the number of sites was fixed. A closed elemental crystal instead keeps its number of atoms N_a. When an atom leaves its site and attaches to the surface, a new lattice site is created. With n vacancies there are N_a+n sites, and

W = g^n (N_a+n)!/(N_a! n!).

Stirling's formula gives a derivative

d ln W/dn = ln g + ln[(N_a+n)/n].

Setting g_f = kT d ln W/dn gives

n/(N_a+n) = y, or n = N_a y/(1−y), for y < 1.

For 200000 atoms and y = 0.02, the minimum with factorials is at 4081 vacancies, compared with 3921 for 200000 fixed sites. The two results lie on opposite sides of 200000 y = 4000. They differ in their first correction, but share the same dilute limit. In the closed crystal the vacant fraction of all N_a+n sites is y itself, so c = N_s y needs no site-exhaustion correction there when N_s counts all lattice sites per volume. For the silicon example below, y is so small that the distinction has no practical effect.

**8. What a temperature plot measures**

Write g_f = h_f − T s_f, where h_f is the formation enthalpy and s_f the formation entropy, still without k ln g. The dilute concentration becomes

c = N_s g exp(s_f/k) exp(−h_f/kT).

If h_f and s_f are constant, a plot of ln c against 1/kT has slope −h_f. Degeneracy and formation entropy move the line vertically.

The slope has the same meaning when h_f and s_f vary with temperature, provided N_s and g are constant. Let β = 1/kT. Then

d ln c/dβ = −d(βg_f)/dβ = −g_f − β dg_f/dβ.

Since β is inversely proportional to T, β d/dβ = −T d/dT. At fixed pressure and reservoir conditions, dg_f/dT = −s_f. Hence β dg_f/dβ = T s_f, and

d ln c/dβ = −(g_f + T s_f) = −h_f.

The slope therefore gives the enthalpy at the temperature considered, not the free energy.

Vibrations show how s_f can arise. At high temperature, one harmonic mode of quantum energy w has free energy approximately kT ln(w/kT). Changing w from w_host to w_defect changes the free energy by kT ln(w_defect/w_host), and therefore the entropy by k ln(w_host/w_defect). Softer modes have more entropy.

For six modes softened from 60 to 45 meV, this estimate is 6k ln(60/45) = 1.73k. The quantum harmonic formula at 1100 °C gives 1.70k. With a static formation energy of 3.60 eV, the same model gives h_f = 3.593 eV, and a numerical derivative of ln c gives a slope of −3.593 eV. These six modes illustrate the mechanism; they are not a calculation of the silicon vacancy.

**9. Neutral vacancies in a silicon waveguide**

Consider a silicon strip 220 nm high, 500 nm wide and 1 mm long, held at 1100 °C until its vacancies reach equilibrium. Use rough values h_f = 3.6 eV and s_f = 5k for the neutral vacancy.

A cubic silicon cell contains eight atoms and has an edge of 0.5431 nm. Thus

N_s = 8/(0.5431×10⁻⁷ cm)³ = 4.99×10²² cm⁻³.

For the internal degeneracy, assume that the four neighbours of the vacancy form two pairs and that the electronic state is a spin singlet. Four atoms can be divided into two pairs in three ways, so g = 3.

At 1373 K, kT = 0.1183 eV. The formation free energy is

g_f = 3.60 − 5 × 0.1183 = 3.01 eV,

and, with unrounded values, g_f/kT = 25.424. The site fraction follows:

y = 3 exp(−25.424) = 3 × 9.09×10⁻¹² = 2.73×10⁻¹¹.

Finally,

c = 4.99×10²² × 2.73×10⁻¹¹ = 1.4×10¹² cm⁻³,

or 1.4×10¹⁸ m⁻³. In the fixed-site model, site exhaustion changes this by a few parts in 10¹¹, far less than the uncertainty of the inputs; in the closed crystal of section 7 there is no such correction.

At 900 °C, with the same h_f, s_f, g and N_s, the concentration is 7.6×10⁹ cm⁻³. The 200-degree change alters it by a factor of 179. Degeneracy and formation entropy cancel from this ratio, which is set by h_f and the two temperatures.

**10. The number in one device fluctuates**

The waveguide volume is 1.10×10⁻¹⁰ cm³. Its mean number of neutral vacancies at 1100 °C is

1.36×10¹² × 1.10×10⁻¹⁰ = 150.

Each site is independently defective with probability p = y/(1+y). The variance for one site is p(1−p), and variances of independent sites add. Hence

variance of n = Np(1−p) ≈ n̄ when y ≪ 1,

where n̄ is the mean. The standard deviation is about √150 = 12, or 8 percent of the mean. In this model, nominally identical waveguides at the same temperature would in general contain different numbers of vacancies at a given instant. A concentration is an average; it does not specify the count in one small device.

**11. More than one kind of defect**

Suppose two defect species share N sites and have weights y_1 and y_2. A site now has total weight 1+y_1+y_2, so

n_1 = Ny_1/(1+y_1+y_2),

with the corresponding expression for n_2. If both weights are small, each species follows its own dilute formula. For N = 100000, y_1 = 0.003 and y_2 = 0.004, minimisation gives 297 and 397 defects, compared with the dilute values 300 and 400.

Charge states can be treated as such species. To form a negative vacancy, an electron must be taken from a reservoir at the Fermi level μ and placed in the acceptor level ε. The formation free energy is therefore increased by ε−μ. If other entropy differences are neglected,

c(negative)/c(neutral) = (g_−/g_0) exp[−(ε−μ)/kT].

For the negative vacancy, let one of the two neighbour pairs hold the additional electron. There are then six distinct arrangements and two spin states, so g_− = 12, while g_0 = 3. At 1100 °C, a level 0.1 eV above the Fermi level gives a ratio of 1.7. At 0.3 eV the ratio is 0.32. These are trial level positions, with the neutral formation free energy held fixed. They show that the neutral concentration can be less than half of the total. Positive and doubly negative states, if accessible, add further terms.

**12. Binding and the independent-defect assumption**

Two neighbouring vacancies can bind and form a divacancy. Each silicon atom has four bonds, each shared by two atoms, so there are two possible divacancy positions per site. Let E_b be the binding energy and g_p the internal degeneracy at one position. The pair costs 2g_f−E_b if binding entropy is neglected. Its number relative to single vacancies is

N_pair/n = 2g_p exp[−(2g_f−E_b)/kT]/y.

With rough values E_b = 1.6 eV and g_p = 3, the ratio is 1.4×10⁻⁵ at the anneal. Although the binding energy is much larger than kT, it is outweighed by the rarity of two vacancies meeting. Neglecting divacancies is therefore reasonable for these inputs at this temperature. In equilibrium the ratio falls further on cooling. Pairing can become important only when vacancies remain in excess of equilibrium: with the single-vacancy fraction held at its anneal value, the ratio would reach one near 750 K.

At larger concentrations, interactions may make g_f depend on n. The derivative of n g_f then contains the extra term n dg_f/dn, and the simple exponential law must be changed even before all sites are occupied.

**13. How far the silicon estimate can be trusted**

The waveguide dimensions and the anneal temperature are in the range used for silicon devices, while h_f and s_f are rough inputs. A change of 0.1 eV in h_f changes the concentration by a factor of 2.3 at 1100 °C. A change of 1k in s_f changes it by 2.7. Together the two changes can give a factor of 6.3. As far as these two inputs are concerned, the result is thus an order-of-magnitude estimate if h_f is known to about 0.1 eV and s_f to about 1k. An error of 0.3 eV in h_f alone would change it by a factor of 13. Thermal expansion, with a rough linear coefficient of 4×10⁻⁶ K⁻¹, lowers the site density by 1.3 percent and is minor by comparison. The three distorted arrangements are distinct states only if the barriers between them are large enough compared with kT. Replacing g = 3 by g = 1, with s_f held fixed, gives 4.5×10¹¹ cm⁻³. This indicates only the sensitivity to the counting. If the barriers are low, neither value of g need apply, and the free energy of the motion between arrangements has to be calculated.

The assumption that fails most seriously after the anneal is equilibrium at a fixed temperature. A vacancy crosses a film of thickness L in a time of order L²/D, where D is its diffusion coefficient. Take D = D_0 exp(−E_m/kT), with rough values D_0 = 10⁻³ cm²/s and E_m = 0.45 eV. For L = 220 nm, the time is 2×10⁻⁵ s at 1100 °C and about 20 s at 300 K. If the surface creates and absorbs vacancies readily, equilibrium is therefore established quickly at the anneal. With these inputs the crossing time stays short down to 300 K. Vacancies can leave through that surface during cooling, or be captured by impurities on the way, and even after an instantaneous quench they would be lost within seconds to minutes at room temperature.

The value 1.4×10¹² cm⁻³ consequently describes neutral vacancies at 1100 °C. It should not be inserted as the trap density of the finished, cold waveguide. That density depends on cooling, surfaces and impurities, and on the less mobile defects that form before the isolated vacancies are lost. The numerical output below gives most of the values used here with further digits.

Calculated quantities

```
Small lattice: sites 8, g 3, gf/kT 3.0
Small lattice: all states 65536, y 0.14936
Small lattice: mean defects 1.03961
Small lattice: dilute formula relative excess 0.14936
Factorial test: number of sites 200000
y 0.02: minimum n 3921, dilute n 4000
y 0.50: minimum n 66667, dilute n 100000
y 0.02: depth per defect -1.0088 kT
y 0.02: fixed-atom minimum n 4081
Two species: sites 100000, y values 0.003, 0.004
Two species: minimum numbers 297, 397
Silicon lattice parameter 0.54310 nm
Silicon atoms per cubic cell 8
Silicon site density 4.9940e+22 cm^-3
Neutral vacancy degeneracy 3
Anneal temperature 1373.15 K (1100 C)
Thermal energy kT 0.11833 eV
Formation enthalpy 3.60 eV, entropy 5.0 k
Formation free energy 3.0084 eV, gf/kT 25.424
Boltzmann factor without g 9.0916e-12
Neutral vacancy site fraction 2.7275e-11
Neutral vacancy concentration 1.3621e+12 cm^-3
Main result converted 1.3621e+18 m^-3
Concentration at 900 C 7.6150e+09 cm^-3
Concentration ratio, 1100 C to 900 C 178.87
Waveguide 220 nm x 500 nm x 1 mm
Waveguide volume 1.100e-10 cm^3
Waveguide mean neutral vacancies 149.83
Waveguide standard deviation 12.24 vacancies
Waveguide relative fluctuation 8.17 percent
Vibration model: 6 modes, 60 to 45 meV
Vibration model entropy 1.698 k
Vibration model enthalpy 3.59339 eV, ln(c) slope -3.59339 eV
Negative vacancy degeneracy 12
Level 0.1 eV above Fermi: negative/neutral 1.718
Level 0.3 eV above Fermi: negative/neutral 0.317
Divacancy binding 1.6 eV, internal degeneracy 3
Divacancy/single-vacancy number ratio 1.355e-05
Factor for 0.1 eV change in enthalpy 2.328
Factor for 1 k change in entropy 2.718
Concentration if g is 1 4.5403e+11 cm^-3
Linear expansion coefficient 4.0e-06 K^-1
Site density change by expansion -1.28 percent
Diffusion prefactor 1.0e-03 cm2/s, barrier 0.45 eV
Film exchange time at anneal 2.17e-05 s
Film exchange time at 300 K 1.76e+01 s
```
